# Why band offsets need not add up around three materials: a program that tests the result

```python
# Result under test: band offsets from charge-neutrality-level (CNL) alignment,
#   O_ij = (Phi_j - chi_j) - (Phi_i - chi_i) + S_ij (Phi_i - Phi_j),
# add to zero round three materials for all CNLs only if the S_ij are equal.
# chi: electron affinity, Phi: depth of CNL below vacuum, S: pinning factor.
# A Poisson model with decaying gap states shows why S belongs to a pair, and
# that in a closed ring the nonclosure appears as static band bending.
# Energies in eV and lengths in nm unless a name says otherwise.
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import i0, i1

COULOMB = const.e / const.epsilon_0 * 1e9      # e/epsilon_0 in V nm


def offset(mat_i, mat_j, pinning):
    """Conduction-band step from i to j; a material is (chi, Phi)."""
    (chi_i, phi_i), (chi_j, phi_j) = mat_i, mat_j
    return (phi_j - chi_j) - (phi_i - chi_i) + pinning * (phi_i - phi_j)


def loop_sum(m1, m2, m3, s12, s23, s31):
    return offset(m1, m2, s12) + offset(m2, m3, s23) + offset(m3, m1, s31)


# ---- Symbolic test: when does the loop close for every set of CNLs?
c1, c2, c3, p1, p2, p3 = sp.symbols("c1 c2 c3 p1 p2 p3")
s12, s23, s31, s = sp.symbols("s12 s23 s31 s")
sym = [(c1, p1), (c2, p2), (c3, p3)]
general = sp.expand(loop_sum(*sym, s12, s23, s31))
assert sp.expand(loop_sum(*sym, s, s, s)) == 0
assert sp.expand(general - (s12 - s31)*(p1 - p2) - (s23 - s31)*(p2 - p3)) == 0
conditions = [sp.diff(general, p) for p in (p1, p2, p3)]
closing = sp.solve(conditions, [s12, s23], dict=True)
assert closing == [{s12: s31, s23: s31}]


# ---- Poisson model: (eps U')' = (e^2/eps0) g (U - Phi), Fermi level at zero
def solve_layers(layers, width, step, ring):
    """Layer = (Phi, eps, g0 in 1/(nm^3 eV), decay length); returns U."""
    n = int(round(width / step))
    z = (np.arange(n) + 0.5) * step
    eps, phi, dens = [], [], []
    for k, (phi_k, eps_k, g0, decay) in enumerate(layers):
        g = np.zeros(n)
        if ring or k > 0:
            g += g0 * np.exp(-z / decay)
        if ring or k < len(layers) - 1:
            g += g0 * np.exp(-(width - z) / decay)
        eps.append(np.full(n, float(eps_k)))
        phi.append(np.full(n, float(phi_k)))
        dens.append(g)
    eps, phi, dens = map(np.concatenate, (eps, phi, dens))
    right = 2 / (1 / eps + 1 / np.roll(eps, -1)) / step**2
    if not ring:
        right[-1] = 0.0
    left = np.roll(right, 1)
    matrix = diags([left + right + COULOMB * dens, -right[:-1], -right[:-1]],
                   [0, 1, -1], format="lil")
    if ring:
        matrix[0, -1] = -right[-1]
        matrix[-1, 0] = -right[-1]
    return spsolve(matrix.tocsc(), COULOMB * dens * phi)


def pinning_numeric(a, b):
    u = solve_layers([a, b], 8.0, 0.005, ring=False)
    return ((u[-1] - b[0]) - (u[0] - a[0])) / (a[0] - b[0])


def screening(layer):
    _, eps, g0, decay = layer
    kappa = np.sqrt(COULOMB * g0 / eps)
    xi = 2 * decay * kappa
    return i0(xi), eps * kappa * i1(xi)


def pinning_bessel(a, b):
    (i0a, ta), (i0b, tb) = screening(a), screening(b)
    return (ta + tb) / (tb * i0a + ta * i0b)


def ring_bending(layers, width):
    """Sum over layers of the field-driven change of U across each layer."""
    u = solve_layers(layers, width, 0.01, ring=True)
    n = len(u) // len(layers)
    return sum(2 * (u[k*n + 3*n//4] - u[k*n + n//4])
               for k in range(len(layers)))


model = {"A": (5.0, 10.0, 4.0, 0.40), "B": (4.2, 4.0, 2.0, 0.20),
         "C": (5.8, 2.0, 0.5, 0.15)}
pairs = ["AB", "BC", "CA"]
s_num = {p: pinning_numeric(model[p[0]], model[p[1]]) for p in pairs}
s_bes = {p: pinning_bessel(model[p[0]], model[p[1]]) for p in pairs}
for p in pairs:
    assert abs(s_num[p] - s_bes[p]) < 1e-3      # grid error of second order
loop_model = sum(s_bes[p] * (model[p[0]][0] - model[p[1]][0]) for p in pairs)

# Very strong screening on one side: the other side alone sets the factor
strong = (5.0, 1000.0, 400.0, 0.40)
s_strong = pinning_numeric(strong, model["B"])
s_limit_b = 1 / screening(model["B"])[0]
s_limit_c = 1 / screening(model["C"])[0]
assert abs(s_strong / s_limit_b - 1) < 0.01

# Closed ring: leading finite-width error is 1/width, removed by extrapolation
layers = [model[k] for k in "ABC"]
bend40, bend80 = ring_bending(layers, 40.0), ring_bending(layers, 80.0)
bend_inf = 2 * bend80 - bend40
assert abs(bend_inf + loop_model) < 5e-3
assert abs(loop_model) > 0.05
alike = [(layer[0],) + model["B"][1:] for layer in layers]
bend_alike = ring_bending(alike, 40.0)
assert abs(bend_alike) < 1e-5

# ---- Gate-stack example: rough typical inputs
# name: affinity, gap, CNL above valence edge, optical dielectric constant
inputs = {"Si": (4.05, 1.1, 0.2, 12.0), "SiO2": (0.9, 9.0, 4.5, 2.25),
          "La2O3": (2.0, 6.0, 2.4, 4.0), "HfO2": (2.5, 6.0, 3.7, 4.0)}
mat = {k: (v[0], v[0] + v[1] - v[2]) for k, v in inputs.items()}
gap = {k: v[1] for k, v in inputs.items()}
factor = {k: 1 / (1 + 0.1 * (v[3] - 1)**2) for k, v in inputs.items()}


def pair_factor(i, j):
    return factor[i] if gap[i] > gap[j] else factor[j]


def step_between(i, j):
    return offset(mat[i], mat[j], pair_factor(i, j))


def stack_loop(oxide):
    return (step_between("Si", "SiO2") + step_between("SiO2", oxide)
            + step_between(oxide, "Si"))


def loop_range(oxide, d_phi, d_s):
    values = []
    for a, b, c, d in product((-1, 1), repeat=4):
        si = (mat["Si"][0], mat["Si"][1] + a * d_phi)
        ox = (mat[oxide][0], mat[oxide][1] + b * d_phi)
        sw, sn = factor["SiO2"] + c * d_s, factor[oxide] + d * d_s
        values.append(loop_sum(si, mat["SiO2"], ox, sw, sw, sn))
    return min(values), max(values)


loops = {ox: stack_loop(ox) for ox in ("La2O3", "HfO2")}
for ox, value in loops.items():
    short = (factor[ox] - factor["SiO2"]) * (mat[ox][1] - mat["Si"][1])
    assert abs(value - short) < 1e-12
    # valence edges from conduction edges and gaps, each interface separately
    ring_names = ["Si", "SiO2", ox, "Si"]
    valence = sum(step_between(i, j) - (gap[j] - gap[i])
                  for i, j in zip(ring_names, ring_names[1:]))
    assert abs(valence - value) < 1e-12
moved = (mat["SiO2"][0], mat["SiO2"][1] + 0.5)
loop_moved = loop_sum(mat["Si"], moved, mat["La2O3"], factor["SiO2"],
                      factor["SiO2"], factor["La2O3"])
assert abs(loop_moved - loops["La2O3"]) < 1e-12

direct = step_between("Si", "La2O3")
via = step_between("Si", "SiO2") + step_between("SiO2", "La2O3")
loop_la = loops["La2O3"]
low, high = loop_range("La2O3", 0.2, 0.05)
low_hf, high_hf = loop_range("HfO2", 0.2, 0.05)

# Accidental closure with unequal factors, same three CNLs
f1, f2, f3 = (mat[k][1] for k in ("Si", "SiO2", "La2O3"))
s_acc = (0.9 * (f1 - f2) + 0.5 * (f2 - f3)) / (f1 - f3)
closed = loop_sum(mat["Si"], mat["SiO2"], mat["La2O3"], 0.9, 0.5, s_acc)
assert abs(closed) < 1e-12

# Tunnelling exponent through the La2O3 layer, trapezoidal barrier
thick, field_mv, mass = 4.0, 1.0, 0.25          # nm, MV/cm, electron masses
slope = field_mv * 0.1                          # eV/nm
wave = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def exponent(barrier):
    return quad(lambda x: 2 * wave * np.sqrt(barrier - slope*x), 0, thick)[0]


def exponent_closed(barrier):
    end = barrier - slope * thick
    return 4 * wave / (3 * slope) * (barrier**1.5 - end**1.5)


for barrier in (direct, via):
    assert abs(exponent(barrier) / exponent_closed(barrier) - 1) < 1e-8
tunnel_ratio = np.exp(exponent(direct) - exponent(via))

# Sizes of neglected effects
interlayer, eps_sio2, sheet = 1.0, 3.9, 1e12    # nm, static, 1/cm^2
v_fixed = COULOMB * sheet * 1e-14 * interlayer / eps_sio2
dipole_length = 0.2
n_dipole = abs(loop_la) * eps_sio2 / (COULOMB * dipole_length) * 1e14
image = np.sqrt(COULOMB * slope / (4 * np.pi * inputs["La2O3"][3]))
overlap = np.exp(-interlayer / 0.3)
gap_shift = 0.03                                # rough, Si, 300 K to 400 K
heat = abs(factor["SiO2"] - factor["La2O3"]) * gap_shift
mean_field = abs(loop_la) / (thick + interlayer) * 10

print("Model: Phi eV, eps, g0 1/(nm3 eV), decay nm")
for k, v in model.items():
    print(f" {k}: {v[0]:.1f}, {v[1]:.0f}, {v[2]:.1f}, {v[3]:.2f}")
for p in pairs:
    print(f"S_{p}: Poisson {s_num[p]:.4f}, Bessel {s_bes[p]:.4f}")
print(f"1/I0 of B {s_limit_b:.4f}, of C {s_limit_c:.4f}")
print(f"S of B against very strong screener {s_strong:.4f}")
print(f"Model loop sum A-B-C-A {loop_model:.4f} eV")
print(f"Ring bending, 40 nm layers {bend40:.4f} eV")
print(f"Ring bending, 80 nm layers {bend80:.4f} eV")
print(f"Ring bending, extrapolated {bend_inf:.4f} eV")
print(f"Ring bending, equal screening {abs(bend_alike):.4f} eV")
print("Rough inputs: chi, gap, CNL above VB (eV), eps_inf")
for k, v in inputs.items():
    print(f" {k}: {v[0]:.2f}, {v[1]:.1f}, {v[2]:.1f}, {v[3]:.2f}")
for k in inputs:
    print(f" {k}: Phi {mat[k][1]:.2f} eV, S {factor[k]:.3f}")
print(f"Step Si to SiO2 {step_between('Si', 'SiO2'):.3f} eV")
print(f"Step SiO2 to La2O3 {step_between('SiO2', 'La2O3'):.3f} eV")
print(f"Si to La2O3: direct {direct:.3f}, via SiO2 {via:.3f} eV")
print(f"Loop Si-SiO2-La2O3-Si {loop_la:.3f} eV")
print(f"Loop Si-SiO2-HfO2-Si {loops['HfO2']:.3f} eV")
print(f"Flat-band shift by SiO2, interfaces each neutral {-loop_la:.3f} V")
print(f"Accidental closure: S 0.9, 0.5 and {s_acc:.3f}")
print("Uncertainty taken: CNL 0.2 eV, S 0.05")
print(f" La2O3 loop range {low:.3f} to {high:.3f} eV")
print(f" HfO2 loop range {low_hf:.3f} to {high_hf:.3f} eV")
print(f"La2O3 {thick:.0f} nm, {field_mv:.0f} MV/cm, mass {mass:.2f} m_e")
print(f" Tunnel exponent direct {exponent(direct):.2f}")
print(f" Tunnel exponent via SiO2 {exponent(via):.2f}")
print(f" Transmission ratio via/direct {tunnel_ratio:.2f}")
print(f" Image-force lowering {image:.3f} eV")
print(f"Fixed charge {sheet:.0e} cm^-2, {interlayer:.0f} nm SiO2, "
      f"eps {eps_sio2:.1f}: {v_fixed:.3f} V")
print(f"Unit dipoles {dipole_length:.1f} nm long to match loop "
      f"{n_dipole:.2e} cm^-2")
print(f"Gap-state overlap, 1 nm layer, decay 0.3 nm: {overlap:.3f}")
print(f"Heating to 400 K: Si gap {gap_shift:.2f}, loop {heat:.3f} eV")
print(f"Loop voltage over 5 nm oxide {mean_field:.2f} MV/cm")
print("PASS")
```

Printed output:

```
Model: Phi eV, eps, g0 1/(nm3 eV), decay nm
 A: 5.0, 10, 4.0, 0.40
 B: 4.2, 4, 2.0, 0.20
 C: 5.8, 2, 0.5, 0.15
S_AB: Poisson 0.6384, Bessel 0.6384
S_BC: Poisson 0.8728, Bessel 0.8728
S_CA: Poisson 0.8735, Bessel 0.8735
1/I0 of B 0.7163, of C 0.9055
S of B against very strong screener 0.7153
Model loop sum A-B-C-A -0.1869 eV
Ring bending, 40 nm layers 0.1818 eV
Ring bending, 80 nm layers 0.1844 eV
Ring bending, extrapolated 0.1869 eV
Ring bending, equal screening 0.0000 eV
Rough inputs: chi, gap, CNL above VB (eV), eps_inf
 Si: 4.05, 1.1, 0.2, 12.00
 SiO2: 0.90, 9.0, 4.5, 2.25
 La2O3: 2.00, 6.0, 2.4, 4.00
 HfO2: 2.50, 6.0, 3.7, 4.00
 Si: Phi 4.95 eV, S 0.076
 SiO2: Phi 5.40 eV, S 0.865
 La2O3: Phi 5.60 eV, S 0.526
 HfO2: Phi 4.80 eV, S 0.526
Step Si to SiO2 3.211 eV
Step SiO2 to La2O3 -1.073 eV
Si to La2O3: direct 2.358, via SiO2 2.138 eV
Loop Si-SiO2-La2O3-Si -0.220 eV
Loop Si-SiO2-HfO2-Si 0.051 eV
Flat-band shift by SiO2, interfaces each neutral 0.220 V
Accidental closure: S 0.9, 0.5 and 0.777
Uncertainty taken: CNL 0.2 eV, S 0.05
 La2O3 loop range -0.460 to -0.060 eV
 HfO2 loop range -0.110 to 0.241 eV
La2O3 4 nm, 1 MV/cm, mass 0.25 m_e
 Tunnel exponent direct 30.09
 Tunnel exponent via SiO2 28.51
 Transmission ratio via/direct 4.85
 Image-force lowering 0.190 eV
Fixed charge 1e+12 cm^-2, 1 nm SiO2, eps 3.9: 0.046 V
Unit dipoles 0.2 nm long to match loop 2.37e+13 cm^-2
Gap-state overlap, 1 nm layer, decay 0.3 nm: 0.036
Heating to 400 K: Si gap 0.03, loop 0.010 eV
Loop voltage over 5 nm oxide 0.44 MV/cm
PASS
```
